# How a graded impedance layer reflects long and short acoustic waves

**Q.** I can make a metal contact on a semiconductor either abrupt or blended over a few nanometres. I am told that blending removes the reflection of short-wavelength phonons and does nothing for long ones. Before the blending, what makes an abrupt contact reflect?

**A.** Take one longitudinal wave at normal incidence in a lossless continuum of density $\rho(x)$ and stiffness $C(x)$. Let $v$ be the material velocity and $p$ minus the stress. Newton's law is $\rho\,\partial_t v=-\partial_x p$, and the time derivative of Hooke's law is $\partial_t p=-C\,\partial_x v$. With the time factor $e^{-i\omega t}$,

$$p'=i\omega\rho v,\qquad v'=\frac{i\omega}{C}\,p .$$

In a uniform medium the speed is $c=\sqrt{C/\rho}$. A wave $e^{i\omega x/c}$ has $p=Zv$ and a backward wave has $p=-Zv$, where $Z=\rho c=\sqrt{\rho C}$ is the impedance.

At an abrupt contact both $p$ and $v$ are continuous. For incident pressure 1, reflected pressure $r$ and transmitted pressure $t$,

$$1+r=t,\qquad \frac{1-r}{Z_1}=\frac{t}{Z_2}.$$

Dividing the first by the second gives $(1+r)/(1-r)=Z_2/Z_1$, hence

$$r=\frac{Z_2-Z_1}{Z_2+Z_1},\qquad R_0=r^2 .$$

The reflected wave is needed because the incident wave's ratio $p/v=Z_1$ does not suit the second medium. Frequency drops out because the contact has no thickness to compare with a wavelength.

**Q.** In a blended layer there is no surface to reflect from. Where does the reflection arise?

**A.** Everywhere that $Z$ changes. To see it, measure position by travel time, $d\tau=dx/c$. Since $c\rho=Z$ and $C/c=Z$,

$$\frac{dp}{d\tau}=i\omega Zv,\qquad \frac{dv}{d\tau}=\frac{i\omega}{Z}p .$$

Put $P=p/\sqrt Z$, $V=\sqrt Z\,v$ and $\gamma=\tfrac12\,d\ln Z/d\tau$. Differentiating the factors $\sqrt Z$ gives

$$\frac{dP}{d\tau}=i\omega V-\gamma P,\qquad \frac{dV}{d\tau}=i\omega P+\gamma V .$$

The forward and backward parts are $A=(P+V)/2$ and $B=(P-V)/2$. Half the sum and half the difference of the two equations are

$$\frac{dA}{d\tau}=i\omega A-\gamma B,\qquad \frac{dB}{d\tau}=-i\omega B-\gamma A .$$

The mean energy flux is $\tfrac12{\rm Re}(p^*v)=\tfrac12(|A|^2-|B|^2)$. It is constant, because the two $\gamma$ terms in its derivative cancel. The reflected energy fraction is therefore $R=|r|^2$, with $r=B/A$ at the front of the layer, and the transmitted fraction is $T=1-R$.

Inside the layer, $r'=B'/A-rA'/A$ gives

$$\frac{dr}{d\tau}=-2i\omega r-\gamma(1-r^2),\qquad r=0\ \text{behind the layer}.$$

A slice $d\tau$ reflects the amplitude $\gamma\,d\tau=dZ/(2Z)$, which is the abrupt formula for a small step. The term $-2i\omega r$ is the phase an echo gathers on its way in and back out.

**Q.** Then why do long waves see the full abrupt reflection, if each slice reflects so little?

**A.** Because all the little echoes return in step. Let the layer have duration $D=\int dx/c$. If $2\omega D\ll1$, the phase term can be dropped:

$$\frac{dr}{1-r^2}=-\gamma\,d\tau .$$

The integral of the left side is $\operatorname{artanh}r$. Integrating from the front to the back, where $r=0$, gives $-\operatorname{artanh}r_{\rm front}=-\tfrac12\ln(Z_2/Z_1)$. Therefore

$$r_{\rm front}=\tanh\!\Big(\tfrac12\ln\frac{Z_2}{Z_1}\Big)=\frac{Z_2-Z_1}{Z_2+Z_1}.$$

The shape of the grade has disappeared. The same fact can be read from the first pair of equations: across a thin layer $p$ changes by $i\omega\int\rho v\,dx$ and $v$ by $i\omega\int p\,dx/C$. Both changes vanish with $\omega$, so the outer media are joined by continuity of $p$ and $v$, as at an abrupt contact.

The approach to this value is at least quadratic in frequency for a layer of finite thickness. Complex conjugation of the equation for $r$ shows that $r(-\omega)=r^*(\omega)$, so $R$ is even in $\omega$. It is also smooth at $\omega=0$, because flux conservation keeps $A$ at the front from vanishing. No linear term can then occur. The coefficient of $\omega^2$ depends on the profile: if $Z$ overshoots $Z_2$ inside the layer, it can have either sign or vanish.

**Q.** And for short waves the echoes cancel?

**A.** Yes, provided the grade is smooth. Set $\tau=0$ at the front and multiply the equation for $r$ by $e^{2i\omega\tau}$. The phase term is absorbed, and integration gives

$$r_{\rm front}=\int\gamma\,(1-r^2)\,e^{2i\omega\tau}d\tau\approx\int\gamma\,e^{2i\omega\tau}d\tau .$$

The last form is the sum of single echoes. The neglected $r^2$ describes repeated reflection, and its size can be bounded. Write $r=|r|e^{i\varphi}$. The real part of $e^{-i\varphi}r'$ is

$$\frac{d|r|}{d\tau}=-\gamma\cos\varphi\,(1-|r|^2),$$

so $|r(\tau)|\le\tanh g(\tau)$, with $g(\tau)=\int_\tau|\gamma|\,d\tau'$. If $G$ is the value of $g$ at the front, the error of the echo sum is at most

$$\int|\gamma|\tanh^2 g\,d\tau=\int_0^G\tanh^2 g\,dg=G-\tanh G .$$

For a monotonic grade with an impedance ratio of 2, $G=\tfrac12\ln2=0.347$ and the bound is 0.013 in amplitude. A grade that overshoots has a larger $G$ and a weaker bound.

For the decay with frequency, integrate by parts. Let $\gamma$ vanish outside the layer and let ${\rm Var}\,\gamma$ be its total variation, jumps at the ends included. The single-echo integral is at most ${\rm Var}\,\gamma/(2\omega)$. In the remaining term put $q=re^{2i\omega\tau}$, so that $r^2e^{2i\omega\tau}=q^2e^{-2i\omega\tau}$. Here $|q|\le1$ and $|q'|=|\gamma||1-r^2|\le2|\gamma|$. One integration by parts bounds this term by $({\rm Var}\,\gamma+4\int\gamma^2d\tau)/(2\omega)$. Together,

$$|r_{\rm front}|\le\frac1\omega\Big[{\rm Var}\,\gamma+2\int\gamma^2d\tau\Big].$$

An abrupt contact has infinite variation of $\gamma$, and the bound then says nothing, as it should.

**Q.** Could it be just the smallness of the steps that helps, and not the phases?

**A.** A staircase separates the two. Divide the change from $Z_1$ to $Z_2=2Z_1$ into 12 equal steps of $\ln Z$, with 11 uniform layers between them, each of one-way phase $\phi$. If $\phi=\pi$, each layer is half a wavelength thick. It multiplies both $p$ and $v$ by $-1$ and leaves their ratio alone. The outer media then meet as if in direct contact, and $R=R_0=0.1111$, although every step is small and the wave is short.

Now keep the same steps and take $\phi=0.4\pi$. The single echoes form a geometric sum:

$$|r|\approx\frac{G}{12}\left|\frac{\sin12\phi}{\sin\phi}\right|
=0.0289\times\frac{0.588}{0.951}=0.018 .$$

This gives $R\approx3.2\times10^{-4}$, and multiplication of the full layer matrices gives $3.20\times10^{-4}$. The phases make the difference. A single smooth rise, without periodic structure, has no repeated spacing at which its echoes could fall back into step.

**Q.** How smooth must it be? Would a straight ramp do?

**A.** A ramp works, but less well. Let $\ln Z$ rise linearly in $\tau$, so that $\gamma$ is constant over the duration $D$. The matrix acting on $(A,B)$ is

$$N=\begin{pmatrix}i\omega&-\gamma\\-\gamma&-i\omega\end{pmatrix},\qquad N^2=-q^2,\quad q^2=\omega^2-\gamma^2 ,$$

where $q$ now denotes a rate. Its exponential is $e^{ND}=\cos qD+(N/q)\sin qD$. Setting $B=0$ at the back gives

$$r=\frac{\gamma\sin qD}{q\cos qD-i\omega\sin qD},\qquad
R=\frac{\gamma^2\sin^2qD}{q^2+\gamma^2\sin^2qD},$$

where $\omega^2=q^2+\gamma^2$ was used in the denominator. As $\omega\to0$, $q\to i\gamma$ and $R\to\tanh^2\gamma D=R_0$. For $\omega\gg\gamma$, $R\approx(\gamma/\omega)^2\sin^2\omega D$. The two kinks of $\ln Z$ at the ends act as weak reflectors, whose echoes interfere.

Repeated integration by parts of the echo sum extends this. If the first jump occurs in the $n$th derivative of $\ln Z$, the sum falls as $\omega^{-n}$ in amplitude.

**Q.** Is there a grade without kinks for which I can get numbers?

**A.** Yes. Hold the stiffness constant and let the density follow

$$\rho=\rho_1+\frac{\rho_2-\rho_1}{1+e^{-x/a}} .$$

The displacement $u$ obeys $u''+k^2(x)u=0$ with $k^2=\omega^2\rho/C$. Write $\kappa_j=k_ja$, $\xi=-e^{-x/a}$, $u=e^{ik_2x}w(\xi)$ and $\theta=\xi\,d/d\xi$. Since $d/dx=-\theta/a$,

$$(\theta-i\kappa_2)^2w+\Big[\kappa_1^2+\frac{\kappa_2^2-\kappa_1^2}{1-\xi}\Big]w=0 .$$

Multiply by $1-\xi$ and collect the terms with $\xi$:

$$\theta(\theta-2i\kappa_2)w=\xi(\theta+\alpha)(\theta+\beta)w,$$

with $\alpha=i(\kappa_1-\kappa_2)$ and $\beta=-i(\kappa_1+\kappa_2)$. This is the hypergeometric equation with third parameter $\eta=1-2i\kappa_2$. The solution $w=F(\alpha,\beta;\eta;\xi)$ tends to 1 as $x\to\infty$, which leaves only the transmitted wave there. For $\xi\to-\infty$ the standard connection formula is

$$w\to\frac{\Gamma(\eta)\Gamma(\beta-\alpha)}{\Gamma(\beta)\Gamma(\eta-\alpha)}(-\xi)^{-\alpha}
+\frac{\Gamma(\eta)\Gamma(\alpha-\beta)}{\Gamma(\alpha)\Gamma(\eta-\beta)}(-\xi)^{-\beta}.$$

Because $(-\xi)^{-\alpha}=e^{i(k_1-k_2)x}$, the first term of $u$ is the incident wave $e^{ik_1x}$. The second is $e^{-ik_1x}$. The numbers $\Gamma(\pm2i\kappa_1)$ have equal modulus, so

$$|r|=\left|\frac{\Gamma(\beta)\,\Gamma(\eta-\alpha)}{\Gamma(\alpha)\,\Gamma(\eta-\beta)}\right|,$$

where $\eta-\alpha=1-i(\kappa_1+\kappa_2)$ and $\eta-\beta=1+i(\kappa_1-\kappa_2)$. The identity $|\Gamma(iy)\Gamma(1+iy)|=\pi/|\sinh\pi y|$ then gives

$$R=\frac{\sinh^2[\pi a(k_2-k_1)]}{\sinh^2[\pi a(k_2+k_1)]} .$$

For long waves use $\sinh z\approx z(1+z^2/6)$. At constant stiffness $Z\propto k$, so

$$R\approx R_0\Big[1+\frac{\pi^2a^2}{3}\big((k_2-k_1)^2-(k_2+k_1)^2\big)\Big]
=R_0\Big[1-\frac{4\pi^2a^2k_1k_2}{3}\Big].$$

For short waves, with $k_2>k_1$ and $\pi a(k_2-k_1)\gg1$, each sinh is half an exponential and $R\approx e^{-4\pi ak_1}=e^{-8\pi^2a/\lambda_1}$. The medium with the longer wavelength sets the suppression.

**Q.** Put in something like my contact.

**A.** For the light side take rough InP values, $4.8$ g/cm³ and $4.6$ km/s. The heavy side is a model contact with the same stiffness, $102$ GPa, and four times the density, so its speed is $2.3$ km/s. The impedances are 22.1 and 44.2 in $10^6$ kg m⁻² s⁻¹, and $R_0=(1/3)^2=0.111$. With $a=1$ nm the density makes 10 to 90% of its change within $2a\ln9=4.4$ nm.

| $f$ (THz) | $\lambda_1$ (nm) | $R$ | $T$ |
|---|---|---|---|
| 0.01 | 460 | 0.1106 | 0.889 |
| 0.1 | 46 | 0.070 | 0.930 |
| 0.2 | 23 | 0.022 | 0.978 |
| 0.5 | 9.2 | $1.8\times10^{-4}$ | 0.9998 |

At 0.01 THz, $k_1=2\pi/460=0.0137$ nm⁻¹ and $k_2=2k_1$. The correction $4\pi^2a^2k_1k_2/3$ is 0.0049, hence $R=0.1111\times0.9951=0.1106$. At 0.5 THz the exponential estimate is $e^{-8\pi^2/9.2}=1.9\times10^{-4}$, close to the full formula. Direct integration of the equations for $p$ and $v$ at these four frequencies agrees with the formula to within one part in a thousand.

The reflection has dropped to half of $R_0$ at 0.124 THz, where $\lambda_1=37$ nm. The layer is then only 0.12 of $\lambda_1$ wide. Echoes cross it twice, and the wavelength shrinks inside it, so "much longer than the layer" must be taken seriously: at $\lambda_1=46$ nm, about ten times the width, $R=0.070$ is already well below $R_0$.

**Q.** My phonons at room temperature have wavelengths of a few atoms. Does the continuum still serve?

**A.** Its main conclusion survives below the heavy side's band edge, except in a very narrow range just under it, where the group velocity vanishes and even a graded chain reflects. Replace the medium by masses a distance $d=0.3$ nm apart, joined by equal springs. Then $\omega=(2c/d)|\sin(kd/2)|$, and the highest frequency is $c/(\pi d)$: 4.88 THz on the light side and 2.44 THz on the heavy side. At 1 THz the chain gives $R=0.133$ for an abrupt contact and $3\times10^{-8}$ for the graded one.

Between 2.44 and 4.88 THz the heavy chain carries no travelling wave, and the chain reflects everything, whatever its grade. In three dimensions a disordered layer could still pass some of this energy on as oblique waves. In this model the range matters, since $k_BT/h=6.25$ THz at 300 K. Below 2.44 THz the modes are nearly classical, and a normal-incidence channel carries heat in proportion to $T$ averaged evenly over frequency. That average is 0.800 for the abrupt chain and 0.994 for the graded one, a ratio of 1.24 for a layer without alloy disorder. The ratio exceeds the continuum limit $1/T_0=1.125$ because the abrupt chain reflects more strongly toward the heavy band edge.

**Q.** And waves that arrive at an angle?

**A.** The transverse wave number $k_\parallel$ is conserved. For a scalar displacement obeying $\nabla^2u+k^2u=0$ at constant stiffness, as a shear wave polarised along the interface does, each $k_j$ in the formula becomes $\sqrt{k_j^2-k_\parallel^2}$. For isotropic incidence from the light side the flux weight is $2\sin\vartheta\cos\vartheta\,d\vartheta$. At 1 THz the averaged transmission is 0.74 for the abrupt contact and 0.993 for the graded one. The abrupt value depends on the kind of wave: a pure pressure wave, whose impedances at an angle are $Z_j/\cos\vartheta_j$, gives 0.94 and 0.993, a much smaller gain.

From the heavy side, waves with $k_\parallel>k_1$ cannot propagate beyond the layer. The critical angle is $\arcsin(c_2/c_1)=30^\circ$, and a fraction $1-\sin^230^\circ=0.75$ of the isotropic flux lies outside it. Grading cannot transmit that part.

**Q.** A blended layer is a random alloy. Does the disorder not scatter what the grade saves?

**A.** It does set a floor. In the scalar model a site of volume $V=d^3$ with relative density excess $\epsilon$ acts as a source $k^2\epsilon u$. Its Born far field has amplitude $k^2\epsilon V/(4\pi)$, so the cross-section is $k^4\epsilon^2V^2/(4\pi)$. For uncorrelated sites with heavy fraction $h=1/(1+e^{-x/a})$, the mean of $\epsilon^2$ is $h(1-h)(\rho_2-\rho_1)^2/\rho^2$. Because $k^2\propto\rho$, the local density cancels. With $1/V$ sites per volume and $\int h(1-h)\,dx=a\int h'\,dx=a$, the scattered fraction is

$$S=\frac{aV(k_2^2-k_1^2)^2}{4\pi} .$$

At 1 THz, $k_1=1.37$ and $k_2=2.73$ nm⁻¹, which gives $S=0.027\times31.3/12.6=0.067$; at 0.5 THz it is 0.004. Much of this energy can still go forward, so $S$ is not itself a reflectivity, but it far exceeds the coherent $R$ at both frequencies. The tiny reflectivities above therefore describe a layer without disorder, not the total backscattering of an alloy.

**Q.** How far should I trust this for a real metal on InP?

**A.** Trust the mechanism more than the percentages. The model density is close to that of gold, but gold's longitudinal speed is higher, roughly 3 km/s. Its impedance would raise the abrupt reflectivity from 0.11 to about 0.2. Its longitudinal phonons also reach roughly 4.6 THz, nearly twice the model's band edge, so the blocked range above 2.44 THz and the ratio 1.24 belong to the model chain and not to gold. A real grade also changes the stiffness, which alters the formula for $R$ but not the echo argument. InP has two atoms per cell and hence optical branches, which the chain omits. Conversion between polarizations and heat carried by the metal's electrons are left out too.

Collisions between phonons are a further limit. With a rough conductivity $K=70$ W m⁻¹ K⁻¹ and heat capacity $C_v=1.5$ J cm⁻³ K⁻¹, the kinetic estimate $3K/(C_vc_1)$ gives a mean free path of 30 nm. The layer is 0.15 of that, so treating the crossing as collision-free is fair on average but poorer for phonons with shorter paths.

For a design, two effects must be balanced. In this model the coherent reflection of short waves falls exponentially with $a$, while alloy scattering grows in proportion to $a$ and to the fourth power of the frequency. For $a=1$ nm the estimate $S$ reaches 1 near 2 THz, where single scattering no longer describes the layer. Even this narrow layer may therefore lose much of its gain. No more than all the energy can be scattered, so count $S$ as 1 above 1.96 THz. Its mean from 0 to 2.44 THz is then $(1.96/5+0.48)/2.44=0.36$, while the grade without disorder raised the mean $T$ by only 0.19. If half of the scattered energy returned, nearly all the gain would be lost. The returned share depends on the side of incidence. In the denser part of the layer, energy scattered far from the normal cannot enter the light medium, so a wave from the light side loses less than one from the heavy side. The estimate is crude at the upper end of this range. A wider grade would help longer waves but scatter still more of the short ones.

## Numbers as computed

```
light side: density 4.8 g/cm3, speed 4.60 km/s
heavy side: density 19.2 g/cm3, speed 2.30 km/s
common stiffness 101.6 GPa
impedances Z1, Z2: 22.08, 44.16 (1e6 kg/m2/s)
grading length a 1.00 nm, 10-90% width 4.39 nm
abrupt interface: R0 0.1111, T0 0.8889
f (THz), wavelength light side (nm), R, T, R from echo sum:
  0.01    460.0  1.106e-01  0.88943  1.195e-01
  0.03    153.3  1.063e-01  0.89367  1.143e-01
  0.10     46.0  6.988e-02  0.93012  7.217e-02
  0.20     23.0  2.198e-02  0.97802  2.158e-02
  0.30     15.3  4.957e-03  0.99504  4.781e-03
  0.50      9.2  1.823e-04  0.99982  1.755e-04
  1.00      4.6  3.511e-08  1.00000  3.444e-08
R = R0/2 at 0.1240 THz, wavelength 37.1 nm
  10-90% width / that wavelength: 0.118
G 0.3466, tanh G 0.3333, gap 0.0132
12-step staircase, half-wave layers: R 0.1111
12-step staircase, phase 0.4 pi per layer: R 3.20e-04
atomic spacing 0.30 nm
chain cut-offs light, heavy: 4.88, 2.44 THz
chain: f (THz), R abrupt, R graded:
  0.5  0.1159  1.798e-04
  1.0  0.1327  3.107e-08
  2.0  0.2725  4.349e-16
chain mean T from zero to heavy cut-off, normal incidence:
  abrupt 0.7997, graded 0.9937, ratio 1.243
temperature 300 K, kT/h 6.25 THz
flux-averaged T over angles from light side at 1 THz, scalar:
  abrupt 0.7407, graded 0.9932
critical angle from heavy side 30.0 degrees
  share of isotropic flux beyond it 0.750
alloy scattering in layer at 0.5 THz 0.0042
alloy scattering in layer at 1.0 THz 0.0673
rough conductivity, light side 70 W/(m K)
rough heat capacity 1.53 J/(cm3 K)
rough mean free path 30 nm, width/path 0.15
```
